# Uniqueness of the discrete Schrödinger-Poisson equilibrium in a gated silicon film

A silicon film lies under a gate oxide. Its equilibrium potential and electron density are to be found on a grid, in the Hartree approximation, at temperature $T>0$ and fixed Fermi level $\mu=0$. The questions are whether the discrete equations have a solution, whether they can have two, and what the gate contributes.

**Grid.** Nodes $i=0,1,\dots,M$ have spacing $h$. Node 0 is the gate, held at $\phi_0=\phi_G$ (a Dirichlet condition); the field vanishes at the back face, node $M$. Cell $c$ joins nodes $c-1$ and $c$ and has permittivity $\varepsilon_c$. Energies are in eV, potentials in V and charges in units of $e$, so an electron at potential $\phi_i$ has potential energy $-\phi_i$. Gauss's law for node $i$ reads

$$\frac{\varepsilon_i}{h}(\phi_i-\phi_{i-1})-\frac{\varepsilon_{i+1}}{h}(\phi_{i+1}-\phi_i)=Q_i-N_i ,$$

without the second term at $i=M$. Here $Q_i$ is the fixed dopant charge and $N_i$ the number of electrons, both per area. Moving the known gate term to the right gives

$$F(\phi)=A\phi+N(\phi)-b=0,\qquad b_i=Q_i+\delta_{i1}\,\varepsilon_1\phi_G/h .$$

**Electrons.** On the nodes inside the film, each valley ladder has a real symmetric Hamiltonian $H=\mathcal T-\mathrm{diag}(\phi)$. The kinetic matrix $\mathcal T$ has $2t$ on the diagonal and $-t$ beside it, $t=\hbar^2/2mh^2$; the wave function vanishes at both film faces. The eigenvectors $\psi_k$ are normalized by $\sum_i\psi_{ki}^2=1$. Free motion in the plane has the constant density of states $D$ (spin and valleys included), so level $E_k$ holds

$$G(E_k)=D\int_{E_k}^\infty\frac{d\epsilon}{1+e^{\epsilon/kT}}=D\,kT\ln\!\left(1+e^{-E_k/kT}\right)$$

electrons per area, and $N_i=\sum_kG(E_k)\psi_{ki}^2=[G(H)]_{ii}$, summed over ladders. With the Fermi function $f$, $G'=-Df<0$ and $G''=Df(1-f)/kT>0$.

**Example.** The oxide is 2 nm of SiO2 and the film 5 nm thick, with $10^{17}$ cm$^{-3}$ acceptors, at 300 K. A gate bias of 1.00 V less a work-function offset of 0.55 V gives $\phi_G=0.45$ V. With $h=0.1$ nm there are 70 unknowns, 49 of them electron nodes.

## (a) The dielectric matrix

*Show that $A$ is symmetric and positive definite, and bound its lowest eigenvalue from below.*

**Solution.** $A$ acts on a vector $v$ as the left side of Gauss's law with $v_0=0$, because the gate value was moved into $b$. Multiply $(Av)_i$ by $u_i$, also with $u_0=0$, and sum. Cell $c$ appears twice, in the rows of its two end nodes, and contributes $(\varepsilon_c/h)(u_c-u_{c-1})(v_c-v_{c-1})$. Hence

$$u^TAv=\sum_{c=1}^M\frac{\varepsilon_c}{h}(u_c-u_{c-1})(v_c-v_{c-1}),$$

which is unchanged when $u$ and $v$ are exchanged. So $A$ is symmetric and $v^TAv\ge0$. Next write

$$v_i=\sum_{c\le i}\sqrt{\frac{h}{\varepsilon_c}}\;\sqrt{\frac{\varepsilon_c}{h}}\,(v_c-v_{c-1}).$$

The Cauchy-Schwarz inequality gives $v_i^2\le R_i\,v^TAv$ with $R_i=\sum_{c\le i}h/\varepsilon_c$. Summing over $i$,

$$\lambda_{\min}(A)\ \ge\ \frac{1}{\sum_iR_i}>0 .$$

$R_i$ is the inverse capacitance per area between node $i$ and the gate. The bound is positive because every node is tied to the gate through a nonzero capacitance, so each $R_i$ is finite. In the example it is $1.32\times10^{-3}$ $e$/(V nm²), and the computed eigenvalue is $1.53\times10^{-3}$ $e$/(V nm²).

## (b) The response of the density

*Find $P_{ij}=\partial N_i/\partial\phi_j$, allowing for coincident levels.*

**Solution.** Let $H$ change by $sV$. For a power of $H$, the product rule, with the order of the factors kept, gives

$$\frac{d}{ds}(H+sV)^n\Big|_{s=0}=\sum_{a=0}^{n-1}H^aVH^{n-1-a}.$$

Between eigenvectors $k$ and $l$ this is $V_{kl}\sum_aE_k^aE_l^{n-1-a}$. The sum is $(E_k^n-E_l^n)/(E_k-E_l)$, or $nE_k^{n-1}$ if the levels coincide. By linearity, for any polynomial $p$,

$$\langle k|\delta p(H)|l\rangle=p[E_k,E_l]\,V_{kl},\qquad p[x,y]=\int_0^1p'\big(y+s(x-y)\big)\,ds ,$$

where $p[x,y]$ is the divided difference, equal to $p'(x)$ at $x=y$.

To reach $G$, approximate $G'$ uniformly by polynomials on an interval containing all the levels concerned, and integrate them to approximate $G$. By the integral form, the divided differences then converge uniformly too. Functions and derivatives both converge uniformly, so the rule holds for $G$, with a continuous derivative.

A change $v$ of the potential means $V=-\mathrm{diag}(v)$. Since $\delta N_i=\sum_{kl}\psi_{ki}\langle k|\delta G(H)|l\rangle\psi_{li}$,

$$P_{ij}=-\sum_{kl}G[E_k,E_l]\,\psi_{ki}\psi_{li}\psi_{kj}\psi_{lj},$$

summed over ladders, with zeros outside the electron nodes. It is symmetric in $i$ and $j$.

This was tested against central differences of the diagonalized density, with each node moved by $\pm10^{-4}$ V, at the solution and at one random potential. The largest discrepancy was $1.6\times10^{-8}$ of the largest element of $P$.

## (c) The sign of the Jacobian

*Show that $J=\partial F/\partial\phi=A+P$ is positive definite at every $\phi$. Is $P$ strictly positive on the electron nodes?*

**Solution.** Contract $P$ with a vector $v$:

$$v^TPv=-\sum_{kl}G[E_k,E_l]\,\langle k|v|l\rangle^2,\qquad \langle k|v|l\rangle=\sum_i\psi_{ki}v_i\psi_{li}.$$

Because $G$ decreases, every divided difference is negative, so $v^TPv\ge0$. Therefore

$$v^TJv\ \ge\ v^TAv\ \ge\ \lambda_{\min}(A)\,|v|^2 ,$$

with a lower bound that does not depend on $\phi$. Physically, raising the potential somewhere attracts electrons, whose charge opposes the rise.

For strictness, keep in one ladder only the terms with $l=1$, the ground state. Since $G$ is convex, its secants from $E_1$ flatten as the other end rises, so $-G[E_1,E_k]\ge \kappa$, where $\kappa=-G[E_1,E_{\max}]>0$ belongs to the highest level. Completeness of the eigenvectors then gives

$$v^TPv\ \ge\ \kappa\sum_k\langle k|v|1\rangle^2=\kappa\sum_iv_i^2\psi_{1i}^2 .$$

No $\psi_{1i}$ vanishes. The off-diagonal elements of $H$ are negative, so replacing $\psi_1$ by $|\psi_1|$ cannot raise the energy, and $|\psi_1|$ is also a ground state. If it were zero at one node, the eigenvalue equation there would make the sum of its non-negative neighbours zero, then theirs, and finally the whole vector. So $P$ is strictly positive on the electron nodes.

In the example its lowest eigenvalue there is only $6.6\times10^{-7}$ $e$/(V nm²), whereas $\lambda_{\min}(J)=1.83\times10^{-2}$ $e$/(V nm²), twelve times $\lambda_{\min}(A)$.

## (d) Can there be two solutions?

*Decide this, bound the error of a trial potential by its residual, and examine $T\to0$.*

**Solution.** For potentials $\phi$ and $\phi'$ let $d=\phi-\phi'$. Integrating $J$ along the straight line between them,

$$d^T[F(\phi)-F(\phi')]=\int_0^1d^TJ(\phi'+sd)\,d\,ds\ \ge\ \lambda_{\min}(A)|d|^2 .$$

If both solve the equations, the left side is zero and $d=0$. There is at most one solution.

If only $\phi'=\phi^*$ is a solution, the left side is $d^TF(\phi)\le|d||F(\phi)|$, so

$$|\phi-\phi^*|\le\frac{|F(\phi)|}{\lambda_{\min}(A)} .$$

This certifies any trial potential without knowledge of $\phi^*$. It can be crude: for the flat guess $\phi_i=\phi_G$ it certifies an error norm below 579 V, while the true norm over the 70 nodes is 3.26 V.

As $T\to0$, $G$ tends to $D\max(-E,0)$, whose slope jumps at the Fermi level, so $J$ need not exist when a level sits there. Uniqueness survives. The inequality $d^T[N(\phi)-N(\phi')]\ge0$ holds at each $T>0$ and passes to the limit, and the term $d^TAd$ still forces $d=0$.

## (e) Is there a solution at all?

*Find a function whose gradient is $F$, and use it to prove existence and to build a safe Newton method.*

**Solution.** Let $K(E)=\int_E^\infty G(\epsilon)\,d\epsilon\ge0$, so $K'=-G$. The rule of part (b), applied to $K$ and traced, gives

$$\delta\,\mathrm{Tr}\,K(H)=\sum_kK'(E_k)\langle k|\delta H|k\rangle=\sum_kG(E_k)\sum_i\psi_{ki}^2\,\delta\phi_i=\sum_iN_i\,\delta\phi_i ;$$

the two minus signs, from $K'=-G$ and $\delta H=-\mathrm{diag}(\delta\phi)$, cancel. Hence

$$W(\phi)=\tfrac12\phi^TA\phi-b^T\phi+\sum_{\text{ladders}}\mathrm{Tr}\,K(H)$$

has gradient $F$ and second-derivative matrix $J$. It is strictly convex, and since $K\ge0$,

$$W\ge\tfrac12\lambda_{\min}(A)|\phi|^2-|b||\phi| ,$$

which grows without limit in every direction. So $W$ has a minimum, where $F=0$. Together with (d), exactly one solution exists, for any fixed charge and gate potential.

The Newton step $-J^{-1}F$ changes $W$ at the initial rate $-F^TJ^{-1}F<0$, so a sufficiently shortened step lowers $W$. With this safeguard, starts at $-1$ V on all nodes, $+1$ V on all nodes, and random values within $\pm0.5$ V took 10, 10 and 7 steps. The three results agree to $2\times10^{-15}$ V. From the two uniform starts, Newton steps without shortening also converge, so this example does not show the safeguard to be necessary.

## (f) What does the Dirichlet gate contribute?

*Remove the link to the gate and repeat the analysis.*

**Solution.** The matrix $A_{\rm fl}$ of the floating structure lacks the term $(\varepsilon_1/h)v_1^2$ in its quadratic form. It is still non-negative, but vanishes for constant $v$. If $v^T(A_{\rm fl}+P)v=0$, both parts vanish: the first makes $v$ constant, and the second makes it zero on the electron nodes. So at $T>0$ the Jacobian is positive definite at each $\phi$ even without a gate.

What is lost is the uniform bound. The constant vector $\mathbf 1$ gives

$$\lambda_{\min}(A_{\rm fl}+P)\le\frac{\mathbf 1^TP\,\mathbf 1}{M}=\frac1M\sum_{\text{ladders}}\sum_kD\,f(E_k),$$

because $\langle k|\mathbf 1|l\rangle=\delta_{kl}$. Lowering the whole potential raises all levels and empties them. At the potential of the example the floating eigenvalue is $7.5\times10^{-3}$ $e$/(V nm²); with the potential 0.3 V lower it is $2.3\times10^{-7}$ $e$/(V nm²). At $T=0$ it is exactly zero once all levels lie above $\mu$.

Existence also becomes conditional. Summing the floating equations over nodes removes the dielectric terms and leaves $\sum_iN_i=\sum_iQ_i$. Since $N_i>0$ on the electron nodes, a film with acceptors alone has no solution in this model without holes. If $\sum_iQ_i>0$, the floating $W$ grows along every ray. Along $+\mathbf 1$ the term $\mathrm{Tr}\,K$ grows quadratically; along $-\mathbf 1$ the charge term grows linearly; elsewhere $A_{\rm fl}$ gives quadratic growth. A convex function with this property has a minimum, so one solution exists.

## (g) Where do the conclusions stop?

*Consider an inverted occupation, the undamped Poisson-Schrödinger loop, and exchange.*

**Solution.** *Inverted occupation.* Put a fixed number $n_2$ of electrons per area in level 2 alone. First-order perturbation theory with $\delta H=-\mathrm{diag}(v)$ gives

$$v^TPv=2n_2\sum_{k\ne2}\frac{\langle k|v|2\rangle^2}{E_k-E_2}.$$

If no $\psi_{2i}$ is zero, the choice $v_i=\psi_{1i}/\psi_{2i}$ turns $\psi_2$ into $\psi_1$. Only $k=1$ remains, and the result is $-2n_2/(E_2-E_1)<0$. For $n_2=0.01$ nm$^{-2}$ in the potential of the example, the lowest eigenvalue of $P$ is $-5.6\times10^{-3}$ $e$/(V nm²). $J$ may still be positive, since $A$ is added, but the proof no longer applies.

*The loop.* Solving Poisson's equation with the last density gives $\phi_{\rm new}=A^{-1}[b-N(\phi)]$. Near the solution an error $\delta$ becomes $-A^{-1}P\,\delta$. The eigenvalues $\rho$ of $A^{-1}P$ are real and non-negative, as those of $A^{-1/2}PA^{-1/2}$. Here the largest is 13.97, so the loop moves away from the solution although the solution is unique. One actual pass, started $10^{-5}$ V away along the eigenvector of this eigenvalue, magnified the error 13.97 times and reversed its sign. If only a fraction $\alpha$ of each update is taken, the factor is $1-\alpha(1+\rho)$, and local convergence requires $\alpha<2/(1+13.97)=0.134$.

*Exchange.* A local exchange potential adds to $H$ a term that falls as the density rises. Let its derivative with respect to $N$ be the diagonal matrix $-X$, with $X>0$. On the electron nodes $\delta N=P(\delta\phi+X\delta N)$, so $\delta N=(P^{-1}-X)^{-1}\delta\phi$. This response is positive definite if and only if the largest eigenvalue of $X^{1/2}PX^{1/2}$ is below 1. A rough estimate at the Hartree solution, with the zero-temperature formula, one isotropic valley and silicon's permittivity, gives 0.28. The Jacobian there stays positive by this estimate, but that is a statement about one point, not a proof of uniqueness.

## (h) Reading the example

*Check the electron density by Gauss's law and compare the model with a real transistor.*

**Solution.** The potential at the oxide interface is 0.0998 V, so the oxide field is $(0.45-0.0998)/2=0.175$ V/nm, or 1.75 MV/cm. With $\varepsilon_{\rm ox}=3.9\times0.05526=0.2155$ $e$/(V nm), the charge facing the gate is $0.2155\times0.1751=0.0377$ nm$^{-2}$, or $3.77\times10^{12}$ cm$^{-2}$. Acceptors supply $10^{17}\times5\times10^{-7}=0.05\times10^{12}$ cm$^{-2}$. The remaining electron density is $3.72\times10^{12}$ cm$^{-2}$. Halving the grid step changes it by less than 0.01%. The lowest level lies 6 meV above the Fermi level, and the mean electron depth is 2.0 nm. These values assume hard walls. If the wave function may enter a 3.1 eV oxide barrier at both faces (oxide mass $0.4$ to $0.5\,m_e$), the lowest level moves to about 13 meV, the density rises by about 3%, and the share of the heavy-mass ladder falls from 75% to about 60%; the depth stays at 2.0 nm.

The dimensions resemble those of a thin-film silicon-on-insulator transistor, though gates in advanced logic circuits have an electrically thinner insulator, near 1 nm of SiO2 equivalent. The theorem concerns equilibrium, without drain current or gate leakage; a rough tunnelling estimate for this oxide is $10^{-2}$ A/cm² with an oxide mass of $0.4\,m_e$, and about ten times less with $0.5\,m_e$. Among the neglected effects is exchange. The zero-temperature formula with all electrons in one valley gives $-30$ meV at the peak density. This overstates it, because exchange acts only within a valley and the gas at 300 K is only partly degenerate (occupation 0.44 at the bottom of the lowest subband). A Fock estimate for that subband with silicon's permittivity gives about $-17$ meV at the band bottom and $-12$ meV averaged over the occupied states; with the oxide, gate and field-free back face of this model it gives $-19$ and $-13$ meV, against $kT=26$ meV. Take $-30$ meV as a generous value for exchange alone; correlation is not included. A uniform shift of that size acts on the electrons like 0.03 V more on the gate. The nodes inside the oxide carry no charge, so eliminating them turns the added gate voltage into a source of $(0.2155/2)\times0.03=0.0032$ nm$^{-2}$ at the interface node. The Jacobian that remains is positive definite, so the interface potential rises too, and the electron density gains less than this source, that is, less than about 9%. One volt across a 145 nm buried oxide would carry 4% of the electron charge; across the roughly 25 nm buried oxide of many thin-film devices it would carry $0.2155/25=0.0086$ nm$^{-2}$, or 23%, and the field-free back face would be a poor model. At 400 K, with bias and offset held fixed, the density is 5% higher. A 20 nm by 20 nm area holds 0.2 acceptors on average, so smooth doping describes an average over devices, not one small device. The remaining estimates are in the numerical output; the wall shift and nonparabolicity listed there refer to the heavy-mass ladder only, and for the light-mass ladder the wall shift is about 0.4 nm.

## Numbers as computed

```
oxide, film thickness: 2, 5 nm; grid step 0.10 nm
relative permittivity oxide, silicon: 3.9, 11.7
silicon masses long., transv.: 0.916, 0.19 m_e
acceptors: 1.0e+17 cm^-3; kT at 300 K: 25.85 meV
gate bias, offset, phi_G: 1.00, 0.55, 0.45 V
unknown potentials, electron nodes: 70, 49
Newton steps from -1 V, +1 V, random: 10 10 7
largest spread of the three solutions: 2.1e-15 V
potential at oxide interface: 0.0998 V
potential at back face: -0.0183 V
longitudinal-mass levels 1, 2: 6.2, 59.1 meV
transverse-mass level 1: 76.1 meV (Fermi level 0)
electron sheet density: 3.7237e+12 cm^-2
share in longitudinal-mass ladder: 0.752
mean electron depth below interface: 2.018 nm
oxide field: 1.751 MV/cm
lambda_min(A): 1.5253e-03 e/(V nm^2)
resistance bound on lambda_min(A): 1.3182e-03 e/(V nm^2)
lambda_min(J) at solution: 1.8279e-02 e/(V nm^2)
lambda_min(P) on electron nodes: 6.59e-07 e/(V nm^2)
finite-difference response, relative error: 1.6e-08
finite-difference response, relative asymmetry: 2.5e-09
flat guess phi_G, true error norm: 3.258 V
flat guess phi_G, certified error norm: 578.238 V
floating gate lambda_min at solution: 7.542e-03 e/(V nm^2)
floating gate, 0.3 V lower: 2.327e-07 e/(V nm^2)
inverted occupation, lambda_min(P): -5.639e-03 e/(V nm^2)
undamped loop error factor, eigenvalue: 13.971
undamped loop error factor, one real pass: 13.969
sheet density with half grid step: 3.7234e+12 cm^-2
sheet density at 400 K: 3.9043e+12 cm^-2
oxide field / rough breakdown field: 0.175
rough inputs: barrier 3.1 eV, oxide mass 0.4 m_e, gap 1.12 eV
WKB transmission of oxide: 3.6e-10
rough gate leakage: 1.1e-02 A/cm^2
wave penetration, shift of wall: 0.078 nm
nonparabolicity alpha*E, alpha = 0.5/eV: 0.053
largest hole density: 7.8e+00 cm^-3
charge share of 1 V across 145 nm buried oxide: 0.040
acceptors in a 20 nm x 20 nm film area: 0.20
local exchange potential at peak density: -30.0 meV
exchange kernel times response, top eigenvalue: 0.284
```
